\section*{Predeposition without the built-in field: what the erfc profile leaves out}

\subsection*{The result and its assumption}

Gallium enters an n-type silicon wafer through the plane $x=0$, with $x$ pointing into the wafer. The wafer is treated as semi-infinite and starts without gallium. From $t=0$ the surface concentration is held at $C_s$. If the diffusivity $D$ is constant and gallium moves by diffusion alone, then
\begin{equation}
C=C_s\,\mathrm{erfc}\!\left(\frac{x}{2\sqrt{Dt}}\right),\qquad
Q=2C_s\sqrt{\frac{Dt}{\pi}},\qquad
J(0,t)=C_s\sqrt{\frac{D}{\pi t}},
\label{eq:base}
\end{equation}
where $Q$ is the dose per unit area and $J$ is the flux, counted positive into the wafer. With a uniform donor concentration $C_B<C_s$, the junction lies where $C=C_B$:
\begin{equation}
x_j=2\sqrt{Dt}\;\eta_0,\qquad \mathrm{erfc}(\eta_0)=\frac{C_B}{C_s}.
\label{eq:xj}
\end{equation}

The assumption examined here is ``by diffusion alone''. It enters at the first step of the derivation, where the flux is written as $J=-D\,\partial C/\partial x$. Gallium on a silicon site is an acceptor, and an ionised acceptor is a charged particle. A graded acceptor profile sets up an electric field, and that field adds a drift term to the flux.

\subsection*{The flux with the field included}

The premises are:
\begin{itemize}
\item every gallium atom carries charge $-q$, and every donor is ionised, carries $+q$ and stays in place;
\item the wafer is locally neutral;
\item electrons and holes are in equilibrium at a uniform temperature $T$, follow Boltzmann statistics, and have a uniform intrinsic concentration $n_i$;
\item the gallium ions obey the Einstein relation, with mobility $\mu=qD/k_BT$, and $D$ itself stays constant.
\end{itemize}

Neutrality, $p-n=C-C_B$, together with $pn=n_i^2$ gives the hole concentration
\begin{equation}
p=\frac{C-C_B}{2}+\sqrt{\frac{(C-C_B)^2}{4}+n_i^2}.
\end{equation}
In equilibrium $p\propto\exp(-q\phi/k_BT)$, where $\phi$ is the electrostatic potential. The field is therefore
\begin{equation}
E=-\frac{\partial\phi}{\partial x}=\frac{k_BT}{q}\,\frac{\partial\ln p}{\partial x}.
\end{equation}
Since $p$ falls with depth, $E$ points towards the surface and pushes the negative ions into the wafer. Their drift flux is $-\mu CE$, so the total flux is
\begin{equation}
J=-D\frac{\partial C}{\partial x}-DC\,\frac{\partial\ln p}{\partial x}
=-D\left[1+\frac{C}{\sqrt{(C-C_B)^2+4n_i^2}}\right]\frac{\partial C}{\partial x}.
\label{eq:flux}
\end{equation}
The temperature has cancelled from the bracket, except through $n_i$. When $C$ and $C_B$ are both small compared with $n_i$, the bracket becomes $1+C/(2n_i)$, and the next term is of third order in the concentrations. The size of the correction is thus set by
\begin{equation}
\varepsilon=\frac{C_s}{2n_i},\qquad
\frac{\partial C}{\partial t}=\frac{\partial}{\partial x}\left[D\left(1+\varepsilon\frac{C}{C_s}\right)\frac{\partial C}{\partial x}\right].
\label{eq:pde}
\end{equation}

\subsection*{First-order profile}

Put $C=C_s f(\eta)$ with $\eta=x/(2\sqrt{Dt})$. Equation \eqref{eq:pde} turns into
\begin{equation}
\left[(1+\varepsilon f)f'\right]'+2\eta f'=0,\qquad f(0)=1,\quad f(\infty)=0.
\label{eq:ode}
\end{equation}
Expand $f=f_0+\varepsilon f_1$ to first order in $\varepsilon$. The zeroth order returns $f_0=\mathrm{erfc}(\eta)$. With $g=-f_0'=(2/\sqrt\pi)\,e^{-\eta^2}$, the first order is
\begin{equation}
f_1''+2\eta f_1'=-(f_0f_0')'=-g^2-2\eta g f_0,\qquad f_1(0)=f_1(\infty)=0.
\end{equation}
Write $\mathcal L=d^2/d\eta^2+2\eta\,d/d\eta$ for the operator on the left. Differentiation gives three building blocks:
\begin{equation}
\mathcal L f_0=0,\qquad
\mathcal L\!\left(-\tfrac12 f_0^2\right)=-g^2,\qquad
\mathcal L\!\left(\tfrac12\eta g f_0-\tfrac14 g^2\right)=-2\eta g f_0 .
\end{equation}
The last two add up to the required right-hand side. A multiple of $f_0$ can be added freely, and $f_1(0)=0$ fixes it:
\begin{equation}
f_1=\left(\frac12+\frac1\pi\right)\mathrm{erfc}(\eta)-\frac12\,\mathrm{erfc}^2(\eta)
+\frac{\eta}{\sqrt\pi}\,e^{-\eta^2}\,\mathrm{erfc}(\eta)-\frac1\pi\,e^{-2\eta^2}.
\label{eq:f1}
\end{equation}

\subsection*{Dose, flux and junction depth}

Integrating \eqref{eq:ode} from $0$ to $\infty$, with the second term done by parts, gives
\begin{equation}
\int_0^\infty f\,d\eta=-\frac{1+\varepsilon}{2}\,f'(0).
\end{equation}
From \eqref{eq:f1}, $f_1'(0)=(2/\sqrt\pi)(1-1/\pi)$. The field raises the effective diffusivity at the surface by the fraction $\varepsilon$ and flattens the surface gradient by the fraction $\varepsilon(1-1/\pi)$. What remains is $\varepsilon/\pi$:
\begin{equation}
Q=2C_s\sqrt{\frac{Dt}{\pi}}\left(1+\frac{\varepsilon}{\pi}\right),\qquad
J(0,t)=\frac{dQ}{dt}=C_s\sqrt{\frac{D}{\pi t}}\left(1+\frac{\varepsilon}{\pi}\right).
\label{eq:Q}
\end{equation}

For the junction, set $f(\eta_0+\delta)=C_B/C_s$ and keep first-order terms. This gives $-g(\eta_0)\,\delta+\varepsilon f_1(\eta_0)=0$, so
\begin{equation}
x_j=2\sqrt{Dt}\left[\eta_0+\varepsilon\,\frac{f_1(\eta_0)}{g(\eta_0)}\right].
\label{eq:xj1}
\end{equation}
Deep in the tail the first term of \eqref{eq:f1} dominates. There the profile is the original erfc multiplied by $1+\varepsilon(1/2+1/\pi)$, as if the surface concentration had been raised by that factor.

\subsection*{Size for a gallium predeposition}

Take a run at 1250~$^\circ$C lasting $72000$~s, in a wafer with $C_B=10^{14}$~cm$^{-3}$. The other inputs are assumed model parameters: $C_s=5 \times 10^{18}$~cm$^{-3}$, $D=2 \times 10^{-12}$~cm$^2$/s and $n_i=2 \times 10^{19}$~cm$^{-3}$ at the process temperature. The results below belong to this model.

The expansion parameter is $\varepsilon=0.125$. At the surface, the full bracket in \eqref{eq:flux} equals 1.124, and its linear form $1+\varepsilon$ equals 1.125. The diffusion length scale is $2\sqrt{Dt}=7.59$~$\mu$m, and $\eta_0=3.02$.

\begin{center}
\begin{tabular}{lccc}
\hline
Quantity & No field & First order & Change \\
\hline
$Q$ (cm$^{-2}$) & $2.14 \times 10^{15}$ & $2.23 \times 10^{15}$ & $+3.98$\,\% \\
$J(0,t)$ at the end (cm$^{-2}$\,s$^{-1}$) & $1.49 \times 10^{10}$ & $1.55 \times 10^{10}$ & $+3.98$\,\% \\
$x_j$ ($\mu$m) & $22.89$ & $23.01$ & $+0.54$\,\% \\
\hline
\end{tabular}
\end{center}

The junction moves deeper by 0.12~$\mu$m. In relative terms this is less than a fifth of the change in dose. The reason is the steepness of the tail: at $\eta_0$ the concentration rises by 10.2\,\%, but a small step in depth is enough to bring it back down to $C_B$.

Two scalings follow from \eqref{eq:Q} and \eqref{eq:xj1}. The relative corrections do not depend on $D$ or $t$, so a longer run at the same temperature and surface concentration leaves them unchanged. The relative dose correction is $C_s/(2\pi n_i)$, so halving $C_s$ halves it.

These formulas hold to first order in $\varepsilon$, under the premises listed above.